# Counting Germanium Placements in Nine-Atom Germanium–Tin Tetraanions: a program that tests the result

```python
"""Distinct Ge/Sn placements on a rigid monocapped square antiprism.

Result under test: with k Ge atoms and 9-k Sn atoms, the number of placements
distinct under C4v is the coefficient of x^k in
 Z(x) = [(1+x)^9 + 2(1+x)(1+x^4)^2 + (1+x)(1+x^2)^4
         + 4(1+x)^3(1+x^2)^3] / 8,
with total 102; under rotations alone (C4) the total is 140.
Symbols: c = cap, u0..u3 = capped square, l0..l3 = open square.
A placement is a nine-bit integer; bit i is 1 if vertex i carries Ge.
The symmetry operations are found from coordinates, not from the formula.
"""
from collections import Counter
from math import comb, exp, log

import numpy as np
import sympy as sp
from scipy.constants import Boltzmann, elementary_charge, h
from scipy.optimize import brentq
from sympy.combinatorics import Permutation, PermutationGroup

LABELS = ["c", "u0", "u1", "u2", "u3", "l0", "l1", "l2", "l3"]
N = 9


def ring_point(radius, degrees, height):
    angle = np.radians(degrees)
    return [radius * np.cos(angle), radius * np.sin(angle), height]


def isometries(points):
    """All relabelings that preserve every distance, with determinant."""
    centred = points - points.mean(axis=0)
    dist = np.linalg.norm(points[:, None] - points[None, :], axis=2)
    found = []

    def extend(images):
        i = len(images)
        if i == N:
            matrix = np.linalg.lstsq(centred, centred[images], rcond=None)[0]
            assert np.allclose(centred @ matrix, centred[images], atol=1e-8)
            found.append((tuple(images), int(round(np.linalg.det(matrix)))))
            return
        for j in range(N):
            if j not in images and all(
                    abs(dist[i, a] - dist[j, images[a]]) < 1e-8
                    for a in range(i)):
                extend(images + [j])

    extend([])
    return found


def contacts(points, cutoff):
    return {(i, j): float(np.linalg.norm(points[i] - points[j]))
            for i in range(N) for j in range(i + 1, N)
            if np.linalg.norm(points[i] - points[j]) < cutoff}


def act(perm, mask):
    return sum(1 << perm[i] for i in range(N) if mask >> i & 1)


def orbits(perms):
    """Explicit orbits of all 512 placements under the generated group."""
    unseen, result = set(range(2 ** N)), []
    while unseen:
        start = min(unseen)
        orbit, stack = {start}, [start]
        while stack:
            mask = stack.pop()
            for perm in perms:
                image = act(perm, mask)
                if image not in orbit:
                    orbit.add(image)
                    stack.append(image)
        unseen -= orbit
        result.append(orbit)
    return result


def ge_count(mask):
    return bin(mask).count("1")


def counts_by_k(orbit_list):
    tally = Counter(ge_count(min(o)) for o in orbit_list)
    return [tally[k] for k in range(N + 1)]


def coefficients(expression):
    poly = sp.Poly(sp.expand(expression), x)
    return [int(poly.coeff_monomial(x ** k)) for k in range(N + 1)]


# Skeleton coordinates in angstrom (round values)
R_UPPER, R_LOWER, GAP, CAP_HEIGHT = 2.00, 1.85, 2.10, 1.70
antiprism = np.array(
    [[0.0, 0.0, CAP_HEIGHT]]
    + [ring_point(R_UPPER, 90 * i, 0.0) for i in range(4)]
    + [ring_point(R_LOWER, 90 * i + 45, -GAP) for i in range(4)])
CUTOFF = 3.5
bonds = contacts(antiprism, CUTOFF)
assert len(bonds) == 20

# Symmetry operations found from distances
operations = isometries(antiprism)
all_perms = [p for p, _ in operations]
rotations = [p for p, det in operations if det == 1]
mirrors = [p for p, det in operations if det == -1]
assert (len(all_perms), len(rotations), len(mirrors)) == (8, 4, 4)


def cycle_type(perm):
    return tuple(sorted(len(c) for c in Permutation(list(perm)).full_cyclic_form))


types = Counter(cycle_type(p) for p in all_perms)
assert types == {(1,) * 9: 1, (1, 4, 4): 2, (1, 2, 2, 2, 2): 1,
                 (1, 1, 1, 2, 2, 2): 4}

# Burnside polynomials against explicit orbits
x = sp.symbols("x")
class_poly = {
    (1,) * 9: (1 + x) ** 9,
    (1, 4, 4): (1 + x) * (1 + x ** 4) ** 2,
    (1, 2, 2, 2, 2): (1 + x) * (1 + x ** 2) ** 4,
    (1, 1, 1, 2, 2, 2): (1 + x) ** 3 * (1 + x ** 2) ** 3}
class_name = {(1,) * 9: "identity", (1, 4, 4): "quarter turn",
              (1, 2, 2, 2, 2): "half turn", (1, 1, 1, 2, 2, 2): "mirror"}
e_term, c4_term, c2_term, m_term = class_poly.values()
burnside_full = coefficients((e_term + 2 * c4_term + c2_term + 4 * m_term) / 8)
burnside_rot = coefficients((e_term + 2 * c4_term + c2_term) / 4)
full_orbits, rot_orbits = orbits(all_perms), orbits(rotations)
explicit_full, explicit_rot = counts_by_k(full_orbits), counts_by_k(rot_orbits)
assert burnside_full == explicit_full and sum(explicit_full) == 102
assert burnside_rot == explicit_rot and sum(explicit_rot) == 140

fixed = {}
for perm in all_perms:
    direct = [0] * (N + 1)
    for mask in range(2 ** N):
        if act(perm, mask) == mask:
            direct[ge_count(mask)] += 1
    assert direct == coefficients(class_poly[cycle_type(perm)])
    fixed[cycle_type(perm)] = direct

# Chirality: is the mirror image reachable by rotation?


def is_chiral(mask):
    image = act(mirrors[0], mask)
    return all(act(p, mask) != image for p in rotations)


pairs = [0] * (N + 1)
for orbit in full_orbits:
    pairs[ge_count(min(orbit))] += is_chiral(min(orbit))
achiral = [a - b for a, b in zip(explicit_full, pairs)]
assert pairs == [r - f for r, f in zip(burnside_rot, burnside_full)]
assert achiral == [2 * f - r for r, f in zip(burnside_rot, burnside_full)]
for k in range(N + 1):
    assert sum(len(o) for o in full_orbits if ge_count(min(o)) == k) == comb(N, k)
for orbit in full_orbits:
    stabilizer = sum(act(p, min(orbit)) == min(orbit) for p in all_perms)
    assert stabilizer * len(orbit) == len(all_perms)

# Tricapped trigonal prism reached by joining l0 and l2
PRISM_R, HALF_HEIGHT, CAP_R = 1.56, 1.60, 2.32
prism_sites = {
    "c": (CAP_R, 0, 0), "l1": (CAP_R, 120, 0), "l3": (CAP_R, 240, 0),
    "u1": (PRISM_R, 60, HALF_HEIGHT), "u2": (PRISM_R, 60, -HALF_HEIGHT),
    "l0": (PRISM_R, 180, HALF_HEIGHT), "l2": (PRISM_R, 180, -HALF_HEIGHT),
    "u0": (PRISM_R, 300, HALF_HEIGHT), "u3": (PRISM_R, 300, -HALF_HEIGHT)}
prism = np.array([ring_point(*prism_sites[name]) for name in LABELS])
prism_bonds = contacts(prism, CUTOFF)
assert set(bonds) < set(prism_bonds)
assert set(prism_bonds) - set(bonds) == {(LABELS.index("l0"), LABELS.index("l2"))}
prism_ops = isometries(prism)
prism_rotations = [p for p, det in prism_ops if det == 1]
assert len(prism_ops) == 12 and len(prism_rotations) == 6
prism_counts = counts_by_k(orbits([p for p, _ in prism_ops]))
prism_formula = coefficients((
    (1 + x) ** 9 + 2 * (1 + x ** 3) ** 3 + 3 * (1 + x) * (1 + x ** 2) ** 4
    + 4 * (1 + x) ** 3 * (1 + x ** 2) ** 3
    + 2 * (1 + x ** 3) * (1 + x ** 6)) / 12)
assert prism_counts == prism_formula

fluxional_perms = rotations + prism_rotations
fluxional_group = PermutationGroup([Permutation(list(p)) for p in fluxional_perms])
fluxional_order = int(fluxional_group.order())
assert fluxional_order == sp.factorial(N) // 2
assert all(Permutation(list(p)).is_even for p in fluxional_perms)
fluxional_counts = counts_by_k(orbits(fluxional_perms))
assert fluxional_counts == [1] * (N + 1)

# Size of neglected effects: trial free energies in eV, one exchange channel
TEMPERATURE, BARRIER, CAP_ENERGY, HOUR = 298.15, 0.10, 0.05, 3600.0
kt = Boltzmann * TEMPERATURE / elementary_charge


def lifetime(barrier):
    return h / (Boltzmann * TEMPERATURE) * exp(barrier / kt)


hour_barrier = kt * log(Boltzmann * TEMPERATURE * HOUR / h)
root = brentq(lambda b: log(lifetime(b) / HOUR), 0.0, 3.0)
assert abs(root - hour_barrier) < 1e-9


def cap_fraction(energy):
    weights = [exp(-(energy if i == 0 else 0.0) / kt) for i in range(N)]
    return weights[0] / sum(weights)


for energy in (-CAP_ENERGY, 0.0, CAP_ENERGY):
    assert abs(cap_fraction(energy) - 1 / (1 + 8 * exp(energy / kt))) < 1e-12

# Report
print(f"skeleton radii upper, lower: {R_UPPER:.2f}, {R_LOWER:.2f} angstrom")
print(f"layer gap, cap height: {GAP:.2f}, {CAP_HEIGHT:.2f} angstrom")
print(f"antiprism contacts: {len(bonds)}, lengths "
      f"{min(bonds.values()):.2f} to {max(bonds.values()):.2f} angstrom")
print(f"operations: {len(all_perms)}, of which rotations: {len(rotations)}")
print("operation | number | cycle lengths | fixed, all k | fixed, k=4")
for kind in class_poly:
    print(f"{class_name[kind]} | {types[kind]} | {kind} | "
          f"{sum(fixed[kind])} | {fixed[kind][4]}")
for k_label, pick in (("all k", sum), ("k=4", lambda f: f[4])):
    total = sum(types[t] * pick(fixed[t]) for t in types)
    rot_total = total - types[(1, 1, 1, 2, 2, 2)] * pick(
        fixed[(1, 1, 1, 2, 2, 2)])
    print(f"Burnside sums {k_label}: C4v {total}/8 = {total // 8}, "
          f"C4 {rot_total}/4 = {rot_total // 4}")
print("k Ge | placements | C4v classes | C4 classes | pairs | achiral")
for k in range(N + 1):
    print(f"{k} | {comb(N, k)} | {explicit_full[k]} | {explicit_rot[k]} | "
          f"{pairs[k]} | {achiral[k]}")
print(f"totals | {2 ** N} | {sum(explicit_full)} | {sum(explicit_rot)} | "
      f"{sum(pairs)} | {sum(achiral)}")
print(f"strictly mixed ions: C4v {sum(explicit_full[1:N])}, "
      f"C4 {sum(explicit_rot[1:N])}")
print("Ge4Sn5 classes: orbit size | chiral | number of classes")
histogram = Counter((len(o), is_chiral(min(o))) for o in full_orbits
                    if ge_count(min(o)) == 4)
for (size, chiral), number in sorted(histogram.items()):
    print(f"{size} | {'yes' if chiral else 'no'} | {number}")
print("Ge2Sn7 classes: code | Ge sites | orbit size | chiral")
for orbit in full_orbits:
    code = min(orbit)
    if ge_count(code) == 2:
        sites = ",".join(LABELS[i] for i in range(N) if code >> i & 1)
        print(f"{code} | {sites} | {len(orbit)} | "
              f"{'yes' if is_chiral(code) else 'no'}")
print(f"tricapped prism classes, k=0..9: {prism_counts}, "
      f"total {sum(prism_counts)}")
print(f"order of group generated by skeletal exchange: {fluxional_order}")
print(f"classes left after full exchange: {sum(fluxional_counts)}")
print(f"temperature: {TEMPERATURE:.2f} K, thermal energy: {kt:.5f} eV")
print(f"lifetime for barrier {BARRIER:.2f} eV: {lifetime(BARRIER):.2e} s")
print(f"barrier for lifetime {HOUR:.0f} s: {hour_barrier:.3f} eV")
for energy in (-CAP_ENERGY, 0.0, CAP_ENERGY):
    print(f"GeSn8 cap fraction, cap energy {energy:+.2f} eV: "
          f"{cap_fraction(energy):.3f}")
print("success")
```

Running it gives:

```
skeleton radii upper, lower: 2.00, 1.85 angstrom
layer gap, cap height: 2.10, 1.70 angstrom
antiprism contacts: 20, lengths 2.57 to 2.83 angstrom
operations: 8, of which rotations: 4
operation | number | cycle lengths | fixed, all k | fixed, k=4
identity | 1 | (1, 1, 1, 1, 1, 1, 1, 1, 1) | 512 | 126
quarter turn | 2 | (1, 4, 4) | 8 | 2
half turn | 1 | (1, 2, 2, 2, 2) | 32 | 6
mirror | 4 | (1, 1, 1, 2, 2, 2) | 64 | 12
Burnside sums all k: C4v 816/8 = 102, C4 560/4 = 140
Burnside sums k=4: C4v 184/8 = 23, C4 136/4 = 34
k Ge | placements | C4v classes | C4 classes | pairs | achiral
0 | 1 | 1 | 1 | 0 | 1
1 | 9 | 3 | 3 | 0 | 3
2 | 36 | 8 | 10 | 2 | 6
3 | 84 | 16 | 22 | 6 | 10
4 | 126 | 23 | 34 | 11 | 12
5 | 126 | 23 | 34 | 11 | 12
6 | 84 | 16 | 22 | 6 | 10
7 | 36 | 8 | 10 | 2 | 6
8 | 9 | 3 | 3 | 0 | 3
9 | 1 | 1 | 1 | 0 | 1
totals | 512 | 102 | 140 | 38 | 64
strictly mixed ions: C4v 100, C4 138
Ge4Sn5 classes: orbit size | chiral | number of classes
1 | no | 2
4 | no | 10
4 | yes | 1
8 | yes | 10
Ge2Sn7 classes: code | Ge sites | orbit size | chiral
3 | c,u0 | 4 | no
6 | u0,u1 | 4 | no
10 | u0,u2 | 2 | no
33 | c,l0 | 4 | no
34 | u0,l0 | 8 | yes
40 | u2,l0 | 8 | yes
96 | l0,l1 | 4 | no
160 | l0,l2 | 2 | no
tricapped prism classes, k=0..9: [1, 2, 6, 12, 16, 16, 12, 6, 2, 1], total 74
order of group generated by skeletal exchange: 181440
classes left after full exchange: 10
temperature: 298.15 K, thermal energy: 0.02569 eV
lifetime for barrier 0.10 eV: 7.89e-12 s
barrier for lifetime 3600 s: 0.967 eV
GeSn8 cap fraction, cap energy -0.05 eV: 0.467
GeSn8 cap fraction, cap energy +0.00 eV: 0.111
GeSn8 cap fraction, cap energy +0.05 eV: 0.018
success
```
